# Rejection-Free Monte Carlo for Two Repelling Traps in a Gate Insulator

## One trap

Take one trap between two contacts, with a bias so large that electrons enter from the left at rate $a$ and leave to the right at rate $b$. The trap alternates between empty, for a mean time $1/a$, and full, for a mean time $1/b$. One electron passes per cycle, so the current in electrons per second is

$$I=\frac{1}{1/a+1/b}=\frac{ab}{a+b}. \tag{1}$$

The two waiting times are independent and exponential, with variances $1/a^2$ and $1/b^2$. For a count of independent cycles with mean duration $\mu$ and variance $s^2$, the variance of the count grows as $Dt$ with $D=s^2/\mu^3$. Since $I=1/\mu$,

$$\frac{D}{I}=\frac{s^2}{\mu^2}=\frac{1/a^2+1/b^2}{(1/a+1/b)^2}=\frac{a^2+b^2}{(a+b)^2}. \tag{2}$$

A simulation needs two numbers here, computed once. The naive scheme for two traps does the same: it tabulates each trap's rates with the other trap empty and keeps them. Its first fault is physical, because a trapped electron repels the next one. Further faults appear when the repair is careless about which energy changes, or about how time is counted.

## The example and its energies

The insulator has thickness $d=6$ nm and relative permittivity $\varepsilon_r=20$. The traps lie at $x_1=2.5$ nm and $x_2=3.2$ nm from the left contact, with lateral offset $\rho=0.3$ nm. The bias is $V_b=1.5$ V, the field 2.5 MV/cm and the temperature 398 K, so $kT=0.0343$ eV. An empty trap is neutral and a full one holds one electron; double filling of a trap is excluded by assumption. Contact work functions are equal. Energies are electron energies, with Fermi levels $\mu_L=0$ and $\mu_R=-eV_b$. Current is counted positive when electrons move from left to right.

Metal contacts screen the repulsion. To keep both plates at fixed potential, an electron at $x'$ is given images of equal sign at $x'+2nd$ and of opposite sign at $-x'+2nd$. A second electron at $x$ then has the energy

$$W(x,x')=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}\sum_{n=-\infty}^{\infty}\left[\frac{1}{\sqrt{\rho^2+(x-x'+2nd)^2}}-\frac{1}{\sqrt{\rho^2+(x+x'+2nd)^2}}\right]. \tag{3}$$

At $x=0$ the terms $n$ of the first sum cancel the terms $-n$ of the second; at $x=d$ they cancel the terms $-n-1$. There is no factor $\tfrac12$, because this is the energy of one electron in the potential caused by the other. The factor $\tfrac12$ belongs to an electron's interaction with its own images. Its effect on the trap level is absorbed in that level; its lowering of the tunnelling barrier is neglected. Here $U=W(x_1,x_2)=0.078$ eV, against 0.095 eV without plates. An expansion of the same potential in standing waves between the plates also gives 0.078 eV.

With barrier $\Phi=2.0$ eV and trap depth $D_i=1.9$ eV below the band edge, a lone electron in trap $i$ has the energy

$$e_i=\Phi-D_i-eV_b\,x_i/d .$$

Thus $e_1=0.1-1.5\times2.5/6=-0.525$ eV and $e_2=0.1-1.5\times3.2/6=-0.700$ eV. The total energy is

$$E(n_1,n_2)=n_1e_1+n_2e_2+Un_1n_2 .$$

Subtracting energies before and after a move shows what must be updated. Filling trap $i$ while its neighbour $j$ has occupation $n_j$ costs

$$A_i=e_i+Un_j, \tag{4}$$

whereas moving the electron from trap 1 to trap 2 costs $E(0,1)-E(1,0)=e_2-e_1$, without $U$. The moving electron is itself the source of the potential $U$ at the empty trap, and it does not repel itself.

## Rates that respect equilibrium

A charge change displaces the lattice. Let one phonon mode of energy $\hbar\omega$ represent it, initially in equilibrium with mean number $\bar n=1/(e^{\hbar\omega/kT}-1)$. The displacement operator is $\mathcal D(g)=e^{ga^\dagger-ga}$ with $g^2=S$, the Huang–Rhys factor. Let $L_p$ be the probability that $p$ phonons are emitted. With $N=a^\dagger a$, its generating function is

$$\sum_pL_pe^{i\theta p}=\langle \mathcal D^\dagger(g)\,e^{i\theta N}\mathcal D(g)e^{-i\theta N}\rangle=\langle \mathcal D(-g)\,\mathcal D(ge^{i\theta})\rangle .$$

The product of the displacements is a displacement by $g(e^{i\theta}-1)$ times the phase $e^{iS\sin\theta}$. The thermal mean of $\mathcal D(\alpha)$ is $e^{-|\alpha|^2(\bar n+1/2)}$, and here $|\alpha|^2=2S(1-\cos\theta)$. Therefore

$$\sum_pL_pe^{i\theta p}=e^{-S(2\bar n+1)(1-\cos\theta)+iS\sin\theta}
=e^{S(\bar n+1)(e^{i\theta}-1)}\,e^{S\bar n(e^{-i\theta}-1)} .$$

This describes the difference of two independent Poisson numbers: emissions with mean $S(\bar n+1)$ and absorptions with mean $S\bar n$. Summing over the number $m$ of absorptions,

$$L_p=e^{-S(2\bar n+1)}\sum_m\frac{[S(\bar n+1)]^{m+p}(S\bar n)^m}{(m+p)!\,m!}
=e^{-S(2\bar n+1)}\left(\frac{\bar n+1}{\bar n}\right)^{p/2}I_{|p|}\!\left(2S\sqrt{\bar n(\bar n+1)}\right), \tag{5}$$

where the last step is the power series of the modified Bessel function. Because $(\bar n+1)/\bar n=e^{\hbar\omega/kT}$, $L_{-p}=L_pe^{-p\hbar\omega/kT}$.

An electron taken from a contact at energy $E_p=A_i+p\hbar\omega$ emits $p$ phonons as it settles in the trap. With attempt frequency $\nu$ and Fermi function $f$ of that contact,

$$r_{\rm in}=\nu\sum_pL_pP(E_p)f(E_p),\qquad
r_{\rm out}=\nu\sum_pL_{-p}P(E_p)[1-f(E_p)]. \tag{6}$$

The tunnelling probability is taken in the WKB approximation,

$$P(E)=\exp\left[-\frac{2}{\hbar}\int\sqrt{2m^*[B(x)-E]}\,dx\right],\quad
B(x)=\Phi-eV_b\frac xd+n_jW(x,x_j),$$

with the integral running from contact to trap wherever $B>E$. A full neighbour therefore changes both the level and the barrier.

Since $f/(1-f)=e^{-(E-\mu)/kT}$, the ratio of corresponding terms in (6) is

$$\frac{L_p}{L_{-p}}\,e^{-(A_i+p\hbar\omega-\mu)/kT}=e^{p\hbar\omega/kT}e^{-(A_i+p\hbar\omega-\mu)/kT}=e^{-(A_i-\mu)/kT}.$$

It does not depend on $p$, so it is also the ratio of the sums. For trap 2 and the right contact, with trap 1 empty, $A_2-\mu_R=0.8$ eV and the ratio should be $e^{-0.8/0.0343}\approx7.4\times10^{-11}$. The computed rates give $6.94\times10^{-6}/9.36\times10^4=7.4\times10^{-11}$.

In a trap-to-trap hop both lattice sites relax. If they do so through separate modes, as assumed here, their Poisson means add and $S$ becomes $2S$:

$$k_{i\to j}=\nu\,e^{-2\sqrt{2m^*\bar D}\,r/\hbar}\,L_p^{(2S)},\qquad p=(e_i-e_j)/\hbar\omega, \tag{7}$$

where $\bar D$ is the mean trap depth and $r=\sqrt{0.7^2+0.3^2}=0.76$ nm. Here $p=2.5$. Using (5) at non-integer $p$ is an interpolation. It stands for the broadening that a real phonon spectrum supplies, provided that neighbouring phonon lines overlap. A Gaussian frequency spread of 10% gives nearly the same hopping rate, but a spread of 5% leaves a gap between the lines at $p=2.5$, which halves the rate and lowers the current by about 14%. The interpolation preserves the ratio of forward to backward rates.

If $U$ were added to the cost of both hops, with $\Delta=e_2-e_1$, equation (5) would give

$$\frac{k_{12}}{k_{21}}=\frac{e^{-(\Delta+U)/2kT}}{e^{(\Delta-U)/2kT}}\frac{I_{|\Delta+U|/\hbar\omega}}{I_{|\Delta-U|/\hbar\omega}}
=e^{-\Delta/kT}\,\frac{I_{|\Delta+U|/\hbar\omega}}{I_{|\Delta-U|/\hbar\omega}} .$$

The Bessel ratio differs from one unless $\Delta=0$ or $U=0$. Traps of unequal depth would then carry current at zero bias. For depths of 1.90 and 1.82 eV this error produces $-3.9\times10^{-5}$ fA. The minus sign is expected: $\Delta=+0.08$ eV makes the Bessel ratio smaller than one and favours hops from right to left. The correct rates give $10^{-18}$ fA, which is rounding error, and Boltzmann populations. At 1.5 V the same error lowers the current by 19% relative to the correct result.

## Drawing the next event

Between events the occupation is fixed, and at constant bias so are the rates $r_k$. Let $R=\sum_kr_k$. The probability $Q(t)$ that nothing has yet happened obeys $dQ/dt=-RQ$, hence $Q=e^{-Rt}$. The probability density for event $k$ to come first, at time $t$, is

$$r_ke^{-Rt}=\frac{r_k}{R}\times Re^{-Rt}. \tag{8}$$

It factorizes: the waiting time and the choice of event are independent. This gives the algorithm:

1. For the present occupation, compute the levels (4), the barriers and the rates of all possible events.
2. Draw $u$ uniformly between 0 and 1 and advance time by $-\ln u/R$.
3. Draw a second number $v$ and take the first event whose cumulative rate reaches $vR$.
4. Change the occupation, add the event's charge to the count, and return to step 1.

Every draw produces a move. With two traps there are four occupations, so each set of rates can be stored when first computed; later updates are lookups. Storing by occupation is sound, whereas storing by trap is the naive scheme again. For $N$ traps there are $2^N$ occupations, and a full table soon becomes impractical.

An alternative draws attempts at the largest total rate $R_{\max}$ and accepts an event with probability $R/R_{\max}$. It has the correct statistics too, but its accepted fraction is $\sum_sp_sR_s/R_{\max}$, with $p_s$ the fraction of time in state $s$. Here that is $7.63\times10^4/4.54\times10^5=0.168$, and a simulation of this alternative also accepts 0.168. Avoiding rejection thus saves a factor of about six in attempts. In general the factor is the largest total rate divided by the time-averaged total rate.

## What to count

An electron at $x$ induces the charge $+ex/d$ on the right plate and $+e(1-x/d)$ on the left. A move by $\Delta x$ therefore drives $e\Delta x/d$ through the external circuit. Let $N_L$ be the net number of electrons that have entered from the left contact. For entry from the left into trap $i$, $N_L$ rises by 1 but the circuit charge by $x_i/d$. For entry from the right, $N_L$ is unchanged and the circuit charge changes by $-(1-x_i/d)$. Both cases, their reverses and the hops between traps are contained in

$$Q_{\rm circuit}/e=N_L-\sum_in_i(1-x_i/d)+\text{const}. \tag{9}$$

The difference between the two counts is bounded, so both have the same long-time mean and the same $D$.

Averages over states must be weighted by time. A state $s$ is left $p_sR_s$ times per second, so its share of the hops is $p_sR_s/\sum_{s'}p_{s'}R_{s'}$. State $(1,0)$ fills 76% of the time but 40% of the hops, because it is slow to leave.

## The master equation as judge

Let $M_{ba}$ be the summed rate from state $a$ to state $b$, and let $M_{aa}$ be minus the total rate out of $a$. The populations obey $\dot p=Mp$. In the steady state $Mp=0$. One of these four equations is redundant because each column of $M$ sums to zero; it is replaced by $\sum_sp_s=1$. For the comparison, $M$ was built from differences of the total energy $E(n_1,n_2)$, whereas the simulation used the local levels (4).

The expected statistical error comes from the same matrix. Let an event transfer charge $q$ (in units of $e$), and multiply its off-diagonal rate by $e^{\chi q}$. The mean of $e^{\chi Q}$ then grows as $e^{\lambda(\chi)t}$, where $\lambda$ is the leading eigenvalue, $M(\chi)v=\lambda v$, normalized by $\mathbf 1^Tv=1$. Its first two derivatives at $\chi=0$ are the growth rates of mean and variance. Let $J_1$ and $J_2$ hold the rates weighted with $q$ and $q^2$, and let $y=v'(0)$. The first derivative of the eigenvalue equation is

$$J_1p+My=\lambda'p .$$

Summing over components removes $My$, since $\mathbf 1^TM=0$, and gives $I=\lambda'=\mathbf 1^TJ_1p$. What remains is $My=(I-J_1)p$ with $\mathbf 1^Ty=0$. Next, $\lambda=\mathbf 1^TM(\chi)v$ is differentiated twice; the term $\mathbf 1^TMv''$ vanishes, leaving

$$D=\lambda''=\mathbf 1^TJ_2p+2\,\mathbf 1^TJ_1y. \tag{10}$$

A simulation of duration $t$ has the standard error $\sqrt{D/t}$ in its current.

## Reading the result

The rates that matter, in $10^4$ s$^{-1}$, are these; the hop requires an empty target.

| Event | Neighbour empty | Neighbour full |
|---|---|---|
| L → 1 | 40.2 | 19.6 |
| L → 2 | 5.13 | 2.16 |
| 1 → R | 0.345 | 0.388 |
| 2 → R | 9.36 | 14.0 |
| 1 → 2 | 1.53 | – |

The populations are $p_{00}=0.0152$, $p_{01}=0.0454$, $p_{10}=0.7630$ and $p_{11}=0.1764$. Entry from the left contact then gives

$$I=0.0152(40.2+5.13)+0.0454\times19.6+0.7630\times2.16\approx3.23,$$

that is $3.23\times10^4$ electrons per second, or 5.174 fA. The simulation made $1.5\times10^6$ hops in 19.64 s of simulated time. With $D/I=0.688$ the predicted error is $\sqrt{0.688\times3.23\times10^4/19.64}\approx34$ electrons per second, or 0.005 fA. The simulated current is 5.176 fA, 0.35 standard errors away. At 1.2 V the master equation gives 2.067 fA and the simulation $2.062\pm0.004$ fA. At 1.8 V they give 12.388 and $12.434\pm0.023$ fA, a deviation of two standard errors, not alarming in one of three comparisons.

The scatter of 300 equal time blocks gives $D/I=0.776$, which is 13% above (10). A variance from 300 blocks has a relative standard error of $\sqrt{2/300}=8\%$, so the two agree, though this is a much coarser test than that of the current.

Trap 1 is full 94% of the time, so as an approximation it may be treated as permanently full. Trap 2 then behaves as the single trap of the opening. It is filled directly from the contact or by a hop followed by a refill, $a=2.16+1.53=3.69$, and it empties at $b=14.0$. Equation (1) gives $2.92$. Direct escape from trap 1 adds about $0.35$, for a total of $3.27\times10^4$ s$^{-1}$, 1% above the full result. Equation (2) gives $D/I\approx0.67$, close to 0.688.

The same reduction shows what the naive table does. Its values are $a=5.13+1.53=6.66$ and $b=9.36$, so the estimate is $3.89+0.345=4.24$, or 6.8 fA. The four-state equation with the neighbour ignored gives 6.76 fA, 31% above the correct current. Repulsion slows direct filling of trap 2 by a factor 2.4 and speeds its emptying by 1.5. In units of $10^{-4}$ s, the mean wait for filling grows by $1/3.69-1/6.66=0.121$, while the mean wait for emptying shrinks by only $1/9.36-1/14.0=0.035$, so the loss in filling wins. With slow emptying the sign could reverse: for $b\ll a$, equation (1) tends to $b$, which repulsion raises.

The opposite limit forbids double occupation. From the empty state an electron enters trap 1 with probability $40.2/45.3=0.887$, stays there for $1/(1.53+0.345)=0.533$, and then moves to trap 2 with probability $1.53/1.875=0.816$; times are in units of $10^{-4}$ s. It passes through trap 2 with total probability $0.113+0.887\times0.816=0.837$. Neglecting the rare reverse hops, the mean cycle is

$$\frac1{45.3}+0.887\times0.533+\frac{0.837}{9.36}=0.584,$$

so the current is $1/0.584=1.71\times10^4$ s$^{-1}$, or 2.7 fA. The actual repulsion, 2.3 $kT$, lies between these two limits, so neither independent traps nor strict exclusion would serve.

## Beside a real stack

The parameters are rough values for TiN/HfO$_2$/TiN: besides those above, $m^*=0.15\,m_e$, $\hbar\omega=0.07$ eV, $S=17$ and $\nu=10^{13}$ s$^{-1}$. The absolute current is far less certain than its agreement between the two methods. Changing one quantity at a time, $m^*=0.20\,m_e$ divides it by 6.3, $S=14$ multiplies it by 5.3, and cooling to 300 K roughly halves it. Two spin states available for capture would raise it by 38%. Including the tunnelling electron's own images in the barrier would multiply it by about 1.2 for an image permittivity of 20 and by about 1.8 for 5. The model also takes empty traps as neutral, whereas an oxygen vacancy can be positive when empty. With a charge $+e$ on each empty trap, and the isolated levels and hop rates kept, the current becomes 6.7 fA through the effect on the neighbour alone, and about 12 fA if the trap's own Coulomb well, taken as a point charge on the tunnelling path, also lowers the barrier. This last figure depends on the shape of the well near the trap: with the path passing 0.15 to 0.3 nm from the charge it is 8 to 9 fA. Direct tunnelling through the film is estimated at $8\times10^{-4}$ A/cm$^2$ with the free-electron mass in the supply of electrons, equal to the current of $1.5\times10^{11}$ such pairs per cm$^2$. Conserving transverse momentum in a barrier of mass $m^*$ lowers both numbers by the factor 0.15, and image lowering with a permittivity of 5 raises the current density about fivefold, so this is only an order of magnitude. The field is about 0.56 of a rough breakdown field of 4.5 MV/cm.

Incoherent hopping is an assumption built into (7). For a trap-to-trap coupling $t_c$, the golden rule gives the hopping rate $(2\pi/\hbar)\,t_c^2\,L_p^{(2S)}/\hbar\omega$, if each phonon weight is spread over one spacing $\hbar\omega$. Equating this to (7) gives $t_c\approx1$ meV, small enough for the golden rule, but this value only restates the chosen $\nu$. Two short-range wells of depth 1.9 eV at the same distance would have a coupling of about 0.2 eV. That is too large for the golden rule, and the hop could then be much faster than (7) says. With the contact rates unchanged, hop rates ten times larger would multiply the current by 2.2, and very fast hops by about 3.5. Lattice distortions shared by the two traps matter as well. If an electron in either trap displaces them in the same way, the total Huang–Rhys factor falls below $2S$. With $U$ unchanged, a value 10% lower makes the hop five times faster and the current 1.8 times larger. The static permittivity in $U$ already implies such sharing. If the electrons alone would give a permittivity of 5, the lattice lowers the repulsion from $4U$ to $U$. Assigning this energy $3U=0.23$ eV to shared modes reduces the total factor by the fraction $3U/(2S\hbar\omega)\approx10\%$. Separate modes are thus a simplification, and here they make the current too small. Single occupation is an assumption too. With the neighbour empty, lifting a second electron above the left Fermi level needs a net on-site cost of at least 0.53 eV in trap 1 and 0.70 eV in trap 2. The lattice works against this. If its displacement is proportional to the trapped charge, one electron gains the relaxation energy $S\hbar\omega$ but two gain $4S\hbar\omega$, which lowers the on-site cost by $2S\hbar\omega=2.38$ eV. The Coulomb repulsion within the trap would then have to reach about 2.9 eV in trap 1 and 3.1 eV in trap 2. Because the lattice has now been counted, this repulsion should be screened by the electrons alone, not by the static permittivity. With an electronic permittivity of 5, an assumed radius of 0.3 nm gives 0.96 eV, and the orbital of a short-range well 1.9 eV deep gives about 2.2 eV. Neither is enough for either trap. The second estimate is sensitive, however. In the relaxed lattice the electron is bound by $D+S\hbar\omega=3.09$ eV, and the tighter orbital gives 2.8 eV for a permittivity of 5, 3.1 eV for 4.5 and 3.5 eV for 4. The estimates fall on both sides of the threshold, so single occupation is imposed here, not settled by the parameters. Oxygen vacancies in HfO$_2$ can take several charge states, so a real defect may break this assumption. The process then has nine states instead of four, and the present numbers do not say how far the current would move. The algorithm is unchanged, provided the energies, barriers and event list follow the new occupations. The numerical output below lists the figures of the main example.

## Computed values

```
thickness 6.0 nm, traps at (2.5, 3.2) nm, lateral offset 0.3 nm
permittivity 20.0, barrier 2.0 eV, trap depth 1.9 eV
tunnel mass 0.15 m_e, phonon 0.07 eV, Huang-Rhys factor 17.0
T 398.0 K, kT 0.03430 eV, attempt frequency 1.0e+13 1/s
bias 1.5 V, field 2.50 MV/cm
repulsion U: images 0.07792 eV, modes 0.07792 eV
repulsion without plates 0.09454 eV
levels at bias: trap 1 -0.5250 eV, trap 2 -0.7000 eV
L-trap1 in/out: neighbour empty 4.024e+05/9.051e-02, full 1.962e+05/4.278e-01 1/s
L-trap2 in/out: neighbour empty 5.128e+04/7.015e-05, full 2.163e+04/2.869e-04 1/s
R-trap1 in/out: neighbour empty 1.553e-09/3.447e+03, full 1.803e-10/3.880e+03 1/s
R-trap2 in/out: neighbour empty 6.936e-06/9.361e+04, full 1.071e-06/1.402e+05 1/s
hop 1->2 1.533e+04 1/s, hop 2->1 9.326e+01 1/s
state (0, 0): exact 0.01517, MC time 0.01522, MC hops 0.09019, total rate 4.537e+05 1/s
state (0, 1): exact 0.04541, MC time 0.04552, MC hops 0.17249, total rate 2.899e+05 1/s
state (1, 0): exact 0.76303, MC time 0.76274, MC hops 0.40426, total rate 4.041e+04 1/s
state (1, 1): exact 0.17640, MC time 0.17652, MC hops 0.33306, total rate 1.441e+05 1/s
exact current 3.22913e+04 electrons/s = 5.1736 fA
MC current 5.1755 fA, predicted error 0.0054 fA, deviation 0.35 sigma
MC hops used 1499000, simulated time 19.640 s
noise D/current: exact 0.6882, MC blocks 0.7764
share of current hopping 1->2: 0.3622
neighbour ignored: current 6.7585 fA, double occupation 0.39344
U wrongly added to trap-trap hop: current 4.1788 fA
zero bias, depths (1.9, 1.82) eV: correct -1.4e-18 fA, U in hop -3.911e-05 fA
null-event acceptance: simulated 0.1679, exact 0.1682
bias 1.2 V: exact 2.0666 fA, MC 2.0624 +- 0.0044 fA
bias 1.8 V: exact 12.3884 fA, MC 12.4339 +- 0.0228 fA
direct tunnelling 7.787e-04 A/cm2, equals trap current at 1.505e+11 pairs/cm2
field / rough breakdown field of 4.5 MV/cm: 0.56
current with spin factor 2 on capture: 7.1451 fA
current with tunnel mass 0.20 m_e: 8.2725e-01 fA
current with T 300 K: 2.7248e+00 fA
current with Huang-Rhys factor 14: 2.7327e+01 fA
trap-trap coupling 1.067 meV, relaxation energy per trap 1.190 eV
on-site cost at radius 0.3 nm, static screening: 0.240 eV
on-site cost needed to lift second electron above left Fermi level: trap 1 0.525 eV, trap 2 0.700 eV
```
